\section*{Why DFT+U on p orbitals barely shifts a covalent silicon defect level}

\section*{Question}

Why does DFT+U, applied to atomic $p$ orbitals, barely shift a covalent defect level in silicon when the relevant orbital occupations are near one half per spin? And which occupations are the relevant ones?

\section*{What the correction acts on}

Take the rotationally invariant form of DFT+U with a single effective parameter $U$. For atom $I$ and spin $\sigma$, the $p$ occupation matrix is
\begin{equation}
n^{I\sigma}_{mm'}=\sum_k f_{k\sigma}\,\langle m_I|\psi_{k\sigma}\rangle\langle\psi_{k\sigma}|m'_I\rangle ,
\end{equation}
where $m,m'$ run over the three $p$ orbitals and $f_{k\sigma}$ lies between 0 and 1. Orbitals on different atoms are taken as orthogonal. The added energy is
\begin{equation}
E_U=\frac U2\sum_{I\sigma}\mathrm{Tr}\left[n^{I\sigma}-n^{I\sigma}n^{I\sigma}\right].
\end{equation}
Change one matrix by $\delta n$. The trace is cyclic, so $\mathrm{Tr}[n\,\delta n]=\mathrm{Tr}[\delta n\,n]$ and
\begin{equation}
\delta E_U=\frac U2\,\mathrm{Tr}\left[\delta n-n\,\delta n-\delta n\,n\right]
=\mathrm{Tr}\left[U\left(\tfrac12-n\right)\delta n\right].
\end{equation}
The potential on each $p$ shell is therefore
\begin{equation}
V^{I\sigma}=U\left(\tfrac12-n^{I\sigma}\right).
\label{eq:V}
\end{equation}
A full orbital is lowered by $U/2$, an empty one is raised by $U/2$, and a half-filled one feels nothing.

The potential depends on the occupation of the \emph{atomic} orbital, to which all occupied states contribute. It does not ask whether the defect level itself is full or empty. In a covalent solid these are different questions. Consider one bond between orbitals $a$ and $b$ on neighbouring atoms, with the bonding state $(a+b)/\sqrt2$ full in each spin. Its density matrix is
\begin{equation}
\rho=\frac12\begin{pmatrix}1&1\\1&1\end{pmatrix}.
\end{equation}
The bond is full and the antibonding state is empty, yet both diagonal elements are $1/2$. What distinguishes the two states is the off-diagonal element between atoms, which an on-site correction does not contain.

An intersite term shows the contrast. Add $-W\rho_{ab}\rho_{ba}$ to the energy of each spin. Its derivative with respect to $\rho_{ba}$ is $-W\rho_{ab}=-W/2$, so a hopping element $-t$ becomes $-(t+W/2)$. The bonding--antibonding splitting grows from $2t$ to $2t+W$. The on-site term leaves it at $2t$.

\section*{The same count at a vacancy}

Remove one silicon atom without moving its neighbours. Four hybrids $h_1,\dots,h_4$ point into the hole and hold four electrons, two per spin. In the simplest picture they combine into a symmetric state and three degenerate states:
\begin{align}
a_1&=\tfrac12(h_1+h_2+h_3+h_4),\\
t_2&:\ \tfrac12(h_1+h_2-h_3-h_4)\ \text{and the two other pairings.}
\end{align}
For equal spins, $a_1$ is full and the remaining electron per spin is shared equally by the three $t_2$ states, so each has occupation $1/3$. Every state has weight $1/4$ on a given hybrid. The occupation of that hybrid per spin is
\begin{equation}
n_h=1\cdot\frac14+3\cdot\frac13\cdot\frac14=\frac12 .
\end{equation}
If the neighbours draw together in two pairs, one $t_2$ combination is lowered and becomes full while the other two are empty. Then $n_h=1/4+1/4=1/2$ again. The level has gone from one third full to full, and the hybrid occupation has not changed.

Half-filled hybrids do not guarantee half-filled $p$ orbitals. Write $h=\tfrac12 s+\tfrac{\sqrt3}{2}p_\parallel$, with $p_\parallel$ pointing into the hole. With real orbitals,
\begin{equation}
n_h=\frac14 n_{ss}+\frac34 n_{\parallel}+\frac{\sqrt3}{2}n_{s\parallel}.
\label{eq:hyb}
\end{equation}
If all four hybrids of an atom are half filled and there is no coherence between them, the matrix is $1/2$ times the identity in the whole $s,p$ space, and every $p$ orbital is half filled too. Several things spoil this. The $s$ orbital lies lower and takes more than its share. Higher orbitals, such as the excited $s$ orbital in the model below, take some charge too. Beside a vacancy, the lost symmetry also permits a nonzero $n_{s\parallel}$. A correction on $p$ alone responds to $n_\parallel$, not to $n_h$.

\section*{From the potential to the level shift}

Let $\psi_I$ be the three-component $p$ part of a level on atom $I$. First-order perturbation theory with (\ref{eq:V}) gives
\begin{equation}
\Delta\varepsilon=U\sum_I\left\langle\psi_I\middle|\tfrac12-n^I\middle|\psi_I\right\rangle+O(U^2),
\label{eq:shift}
\end{equation}
with $n^I$ taken at $U=0$. For the $t_2$ set with the three states equally filled, symmetry makes the three shifts equal, so their average can be used:
\begin{equation}
\Delta\varepsilon=U\sum_I\mathrm{Tr}\left[G_I\left(\tfrac12-n^I\right)\right],
\qquad G_I=\frac13\sum_{k\in t_2}|\psi_{kI}\rangle\langle\psi_{kI}| .
\end{equation}

A defect level is quoted relative to the valence band edge, which moves as well. In the model below, the edge is a pure $p$ state at the zone centre, and cubic symmetry makes $n$ a number $n_b$ times the identity in the perfect crystal. Hence
\begin{equation}
\Delta\varepsilon_{\rm rel}=U\left\{\sum_I\mathrm{Tr}\left[G_I\left(\tfrac12-n^I\right)\right]-\left(\tfrac12-n_b\right)\right\}.
\label{eq:rel}
\end{equation}
If all atoms near the defect had the bulk occupation and the level had total $p$ weight $w$, this would reduce to $-U(1-w)(\tfrac12-n_b)$. Part of any common departure from one half therefore cancels.

\section*{Why the occupations stay where they are}

A vanishing first-order potential would be of little use if a small disturbance grew. Put $+\delta$ and $-\delta$ on the two ends of the bond. The lower state of
\begin{equation}
\begin{pmatrix}\delta&-t\\-t&-\delta\end{pmatrix}
\end{equation}
has weight on the first orbital
\begin{equation}
n_a=\frac12\left(1-\frac{\delta}{\sqrt{\delta^2+t^2}}\right)\simeq\frac12-\frac{\delta}{2t}.
\end{equation}
By (\ref{eq:V}) this change returns a potential $-U\,\delta n_a=(U/2t)\,\delta$ of the same sign. Repeated response gives a geometric series, and the disturbance is multiplied by
\begin{equation}
\frac1{1-g},\qquad g=\frac{U}{2t}.
\end{equation}
For $g<1$ the half-filled bond is stable within this functional. For $g>1$ it is unstable. Strong hopping thus holds the occupations near one half, while weakly coupled dangling orbitals are softer.

\section*{A silicon vacancy in numbers}

The example is a tight-binding model with $s$, three $p$ and one excited $s$ orbital ($s^*$) per atom and nearest-neighbour hopping. The parameters are rounded, rough silicon-like values. The site energies are $-4.20$, $1.70$ and $6.70$ eV for $s$, $p$ and $s^*$. The hoppings are $ss\sigma=-2.10$, $sp\sigma=2.50$, $s^*p\sigma=2.35$, $pp\sigma=2.70$ and $pp\pi=-0.70$ eV. The bulk gap found along the line from $\Gamma$ to $X$ is 1.18 eV. The choice $U=2$ eV is a round one.

One atom is removed from a periodic cube of 64 sites, with no relaxation. The Hamiltonian is diagonalized at the zone centre, and the $p$ occupations are iterated to self-consistency with (\ref{eq:V}). No other interaction is updated.

At $U=0$ the $t_2$ level lies 0.600 eV above the valence edge. The occupations per spin are:
\begin{itemize}
\item bulk $p$ orbital: $0.448$;
\item hybrid pointing into the vacancy: $0.507$;
\item $p$ orbital of a neighbour, toward the vacancy: $0.335$;
\item $p$ orbital of a neighbour, across that axis: $0.447$.
\end{itemize}
The hybrid is half filled, as in the count, although the parts differ: the $t_2$ states supply $0.137$ and the lower states $0.370$, not $1/4$ each. Its $p$ component is only one third filled. In (\ref{eq:hyb}) the $p$ term gives $0.75\times0.335=0.251$. The other $0.256$ comes from the $s$ population and the $s$--$p$ coherence. The premise ``near one half'' is thus good for the hybrid, fair for most $p$ orbitals, and poor for the one on which the level is concentrated.

The level has total $p$ weight $0.773$, of which $0.437$ is on the four neighbours. To see where the shift comes from, assign the neighbour weight wholly to $p_\parallel$ and give all the rest the bulk occupation:
\begin{equation}
0.437\,(0.5-0.335)+0.336\,(0.5-0.448)=0.072+0.017=0.09 .
\end{equation}
The full sum in (\ref{eq:shift}) is $0.0897$, so the first-order shift is $2\times0.0897=0.179$ eV. Had the $p$ orbitals been entirely empty or full, the same weight would have given $\pm0.773\times1.00=\pm0.77$ eV.

With self-consistency the level rises by 0.211 eV. The bulk occupation becomes $0.446$ and the valence edge rises by 0.107 eV. The relative shift is
\begin{equation}
\Delta\varepsilon_{\rm rel}=0.211-0.107=0.104\ \text{eV},
\end{equation}
which takes the level from 0.600 to 0.704 eV above the edge. Half of the absolute shift cancels. The remainder is about one tenth of $U/2$: small on the scale of the correction, though still four times the thermal energy at 300 K, 0.026 eV. It exceeds the first-order value, which is traced next.

The sign can be traced at first order. Relative to a pure $p$ band edge, the level gains $2\times0.437\times(0.448-0.335)=0.099$ eV from the depleted neighbour orbitals. It loses $2\times(1-0.773)\times(0.5-0.448)=0.024$ eV because it is less $p$-like than the edge. The sum is 0.075 eV; self-consistency and higher orders bring it to 0.104 eV.

The band gap does not open either. It falls from 1.183 to 1.126 eV, because the conduction edge has less than half of its weight on $p$ orbitals, the rest being $s$ and $s^*$, and so rises less than the pure $p$ valence edge.

\section*{Adding an electron}

A vanishing potential does not mean a vanishing curvature. Since $V$ contains $-Un$, filling a state lowers it. Add one electron to the vacancy, half in each spin, shared equally by the $t_2$ states. Each occupation rises by $1/6$, so with frozen orbitals
\begin{equation}
\delta n^I=\frac16\sum_{k\in t_2}|\psi_{kI}\rangle\langle\psi_{kI}|=\frac12G_I .
\end{equation}
The level then changes by
\begin{equation}
-U\sum_I\mathrm{Tr}[G_I\,\delta n^I]=-\frac{UK}{2},\qquad K=\sum_I\mathrm{Tr}[G_I^2].
\end{equation}
$K$ measures how concentrated the level is on single atoms. It would be 1 for one nondegenerate $p$ orbital on one atom; here it is $0.049$. The estimate is $-0.05$ eV, and the self-consistent change is $-0.056$ eV.

The self-consistent energy is stationary under changes of the orbitals, so its derivative with respect to the added charge is the level energy. If that energy varies linearly, the addition energy is the starting level plus half the change:
\begin{equation}
0.704-\tfrac12(0.056)=0.676\ \text{eV above the edge}.
\end{equation}
The difference of the two total energies is also 0.676 eV. At $U=0$ this model has no charge response and the value is 0.600 eV, so between these equal-spin states the $(0/-)$ transition moves by 0.076 eV, about a quarter less than the level. Spin polarisation and unequal filling of the $t_2$ states, treated next, lower total energies by amounts comparable with this shift, so the value holds only for the imposed equal filling.

\section*{When spin polarisation changes the answer}

The count above assumed equal spins. Now put both $t_2$ electrons in the up spin. Each $t_2$ occupation becomes $2/3$ for up and $0$ for down, a change of $\pm1/3$, so at frozen orbitals $\delta n^I=\pm G_I$. The up level moves by $-UK$ and the down level by $+UK$, a splitting of
\begin{equation}
\varepsilon_\downarrow-\varepsilon_\uparrow=2UK=0.197\ \text{eV}.
\end{equation}
Self-consistently it is 0.214 eV, about one tenth of $U$. The occupation of $p_\parallel$ is then $0.428$ for up and $0.167$ for down: one spin approaches one half and the other moves away from it.

The energy also changes. The terms linear in $\delta n$ cancel between the spins, and the quadratic term is $-\tfrac U2K$ for each, or $-UK=-0.099$ eV in all. The self-consistent result is $-0.107$ eV. The state with equal spins and equally filled $t_2$ levels is therefore not the lowest state of this functional. Spin is not the only way down, because the quadratic term of $E_U$ favours any uneven filling. Keep the spins equal and fill, in each, the one $t_2$ combination that is concentrated on a single neighbour. At frozen orbitals the $p$ occupation per spin rises by about $0.22$ on that neighbour and falls by about $0.07$ on each of the other three. The energy drops by about 0.13 eV, and the full level splits from the two empty ones by about 0.19 eV. The 0.104 eV shift belongs to the imposed equal filling.

The effect is modest here because the level is spread over many atoms. In the opposite limit, a single electron in one $p$ orbital of one atom has occupations 1 and 0. Its two spin levels move by $-U/2$ and $+U/2$ and split by the whole of $U$. A compact, spin-polarised dangling bond lies between these limits, and the half-filling argument does not protect it.

\section*{Beside real silicon}

The model gap is close to the real one, roughly 1.1 eV. One missing piece is relaxation, since the neighbours of a real vacancy move. To see how the correction acts on a split level, a hopping of 0.50 eV was added between the hybrids in each of two pairs, which is an assumed strength. It splits the $t_2$ set by 0.535 eV, about five times the relative shift caused by $U$. At $U=0$ the hybrid occupation is $0.501$, so pairing leaves it near one half. With $U$ on, the splitting is 0.519 eV: the correction barely touches it.

The paired vacancy is softer than the crystal, however. Applying small $p$-shell potentials repeatedly and following the response that grows most gives $g=0.76$, against about $0.2$ in the bulk and $2/(2\times2.70)=0.37$ for a single $p$ bond. The softest disturbance is thus amplified about fourfold. A larger $U$ brings $g$ closer to 1. Because $E_U$ treats the spins separately, a pattern of opposite sign in the two spins could develop once $g$ passes 1, and the equal-spin answer would then no longer apply.

Electrostatics is also missing. Moving all orbitals of the four neighbours up or down by 0.50 eV changes the relative shift to 0.123 or 0.036 eV. A 216-site cell gives 0.120 eV in place of 0.104 eV. The other numbers also belong to the 64-site cell. At 512 sites the $U=0$ level is at 0.538 eV in place of 0.600 eV, and its $p$ weight is $0.744$. At 216 sites the occupation toward the vacancy is $0.317$, $K$ is $0.0535$, and the first-order relative shift is 0.090 eV. The result is best read as about 0.1 eV for $U=2$ eV, with an uncertainty of several hundredths of an eV from these sources.

In an actual DFT+U calculation the occupations further depend on the atomic projectors. An error of $0.01$ in every $p$ occupation moves the level by $2\times0.773\times0.01=0.015$ eV, but it moves the valence edge by 0.020 eV, so most of it cancels. An error confined to the defect's neighbours would not cancel in this way.

The practical consequence is conditional. For a spread-out level with equal spins in a nonpolar covalent crystal such as silicon, raising $U$ on the $p$ shell is an inefficient way to correct the level or the gap, because what distinguishes full bonding states from empty antibonding ones lies largely between atoms, outside what the on-site occupations record. For a compact or spin-polarised level, or a partly filled degenerate one that can gather on one atom even with equal spins, the same $U$ can matter, and the occupation matrix of each spin shows which case is at hand.
